**Noise limits in continuing the electron-gas response to real frequencies**

The program continues the scaled RPA response $F(i\omega)=\int A(\nu)/(\nu^2+\omega^2)\,d\nu$ to $z=\omega+i\eta$, where $A\ge0$ is the spectrum and energies are in $E_F$. It uses Thiele–Padé fractions, cut where causality first fails, and maximum entropy with an evidence-based weight $\alpha$. It asserts the Lindhard form against a Fermi-sphere average, the spectral representation, two moments of $A$, the gain of the logarithmic kernel and a bound on its singular values. It also asserts that noise-free Padé coefficients pass the causality test, that causally cut fits have no negative loss beyond rounding, and that the entropy solution is a minimum against random perturbations. For $r_s=4$ and $q=0.6\,k_F$, lowering the relative noise from $10^{-2}$ to $10^{-8}$ raises the number of singular values above noise from 8 to 23. The median causal Padé length rises from 4 to 14. The plasmon at $2.149\,E_F$ carries 97% of the f-sum weight, and the median causal Padé peak lies within 4% of it already at noise $10^{-2}$, while general structure sharpens only logarithmically with falling noise.

## Numerical verification

```python
"""Analytic continuation of the RPA density response of the electron gas.

Result under test: F(i w) = int A(v)/(v^2+w^2) dv, with A >= 0 and int A = 1,
has exponentially falling kernel singular values. Noise delta therefore hides
modulations of A in ln(v) with half-period below pi^2/(2 arccosh(1/delta)).
Thiele-Pade (cut where causality fails) and maximum entropy are compared.
Symbols: energies in Fermi energies E_F, Q = q/k_F, F = scaled -chi,
s = -z^2 (so s = w^2 on the imaginary axis), wp2 = plasma frequency squared,
eta = distance from the real axis, loss = wp2 * Im F(w + i eta).
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import xlogy

mp.mp.dps = 80
rs, Q, eta, N = 4.0, 0.6, 0.2, 40
hartree_ev = physical_constants["Hartree energy in eV"][0]
kF = (9 * np.pi / 4) ** (1 / 3) / rs
EF = kF**2 / 2
ef_ev = EF * hartree_ev
wp2 = 3 / rs**3 / EF**2


def response(z, log=np.log):
    """Return free and RPA scaled responses for Im z > 0."""
    def psi(x):
        return x / 2 + (1 - x * x) / 4 * log((x + 1) / (x - 1))
    x = z / (2 * Q)
    free = -3 / (4 * Q**3) * (psi(x - Q / 2) - psi(x + Q / 2))
    return free, 1 / (1 / free + wp2)


# Lindhard form against a direct average over the Fermi sphere
gx, gw = np.polynomial.legendre.leggauss(60)
k, wk = (gx + 1) / 2, gw / 2
gap = 2 * Q * k[:, None] * gx[None, :] + Q**2
weight = 3 * (k**2 * wk)[:, None] * gw[None, :] / 2
for z in (0.7 + 0.8j, 1.5j):
    direct = (weight * gap / (gap**2 - z * z)).sum() / Q**2
    assert abs(direct - response(z)[0]) < 1e-9

# Spectral representation: pair continuum plus plasmon pole
edge = Q**2 + 2 * Q


def inverse_rpa(zsq):
    return (1 / response(np.sqrt(zsq) + 1e-13j)[0]).real + wp2


plasmon = np.sqrt(brentq(inverse_rpa, (edge + 1e-6) ** 2, 100.0))
h = 1e-4
slope = (inverse_rpa(plasmon**2 + h) - inverse_rpa(plasmon**2 - h)) / (2 * h)
pole_weight = -1 / slope


def continuum(v):
    return 2 * v / np.pi * response(v + 1e-13j)[1].imag


def continuum_integral(f):
    kink = 2 * Q - Q**2
    return sum(quad(lambda v: continuum(v) * f(v), lo, hi, limit=200)[0]
               for lo, hi in ((1e-9, kink), (kink, edge)))


cont_weight = continuum_integral(lambda v: 1.0)
assert abs(cont_weight + pole_weight - 1) < 1e-5
for w in (0.3, 1.0, 4.0):
    rebuilt = continuum_integral(lambda v: 1 / (v * v + w * w))
    rebuilt += pole_weight / (plasmon**2 + w * w)
    assert abs(rebuilt / response(1j * w)[1].real - 1) < 1e-5
second = wp2 + 12 * Q**2 / 5 + Q**4
big = mp.mpf(10) ** 4
tail = mp.re(response(mp.mpc(0, big), mp.log)[1])
assert abs(float((1 - big**2 * tail) * big**2) / second - 1) < 1e-5

# Logarithmic convolution: gain, node integral, finite-window decay
for kk in (0.0, 1.0, 3.0):
    gain = quad(lambda u: np.cos(kk * u) / np.cosh(u), 0, 40, limit=300)[0]
    assert abs(gain - np.pi / (2 * np.cosh(np.pi * kk / 2))) < 1e-8
node_area = 2 * quad(lambda u: np.log(np.tanh(u)), 0, 18, limit=200)[0]
assert abs(node_area + np.pi**2 / 4) < 1e-7
length = np.log(100.0)
lx, lw = np.polynomial.legendre.leggauss(100)
lx, lw = lx * length / 2, lw * length / 2
sech = np.sqrt(np.outer(lw, lw)) / (2 * np.cosh(lx[:, None] - lx[None, :]))
sv_log = np.linalg.svd(sech, compute_uv=False)
rate_num = np.log(sv_log[8] / sv_log[20]) / 12
rate_formula = np.pi**2 / (2 * (length + np.log(2)))
assert abs(rate_num / rate_formula - 1) < 0.05


def resolution(delta):
    return np.pi**2 / (2 * np.arccosh(1 / delta))


# Two positive spectra that differ by a modulation in ln(v)
xg, yg = np.arange(-12, 12, 0.01), np.linspace(-3, 3, 121)
envelope = np.exp(-xg**2 / 2)
smear = 1 / (2 * np.cosh(yg[:, None] - xg[None, :]))
k_limit = np.pi / resolution(1e-3)
changes = []
for factor in (0.5, 1.5):
    change = smear @ (envelope * np.cos(factor * k_limit * xg))
    changes.append(np.max(np.abs(change / (smear @ envelope))))
assert changes[0] > 1e-3 > changes[1]

# Data grid, spectral grid, default model, kernel singular values
freq = np.geomspace(0.1, 10, N)
F_mp = [mp.re(response(mp.mpc(0, w), mp.log)[1]) for w in freq]
F = np.array([float(f) for f in F_mp])
step = 0.01
v = (np.arange(800) + 0.5) * step
default = v**2 * np.exp(-v**2 / wp2)
default /= default.sum()
kernel = 1 / (freq[:, None] ** 2 + v[None, :] ** 2)
scaled = kernel * np.sqrt(default) / F[:, None]
sv = np.linalg.svd(scaled, compute_uv=False)
lo, hi = min(v[0], freq[0]) ** 2, max(v[-1], freq[-1]) ** 2
window = np.log(hi / lo) / 2
bounds = {}
for n in (4, 8, 12):
    m_ell = 1 - (mp.mpf(lo) / hi) ** 2
    K_ell = mp.ellipk(m_ell)
    nodes = [float(hi * mp.re(mp.ellipfun("dn", (2 * j - 1) * K_ell / (2 * n),
                                          m=m_ell))) for j in range(1, n + 1)]

    def blaschke(s):
        return np.prod([np.abs((s - p) / (s + p)) for p in nodes], axis=0)
    bounds[n] = blaschke(freq**2).max() * blaschke(v**2).max()
    assert sv[n] / sv[0] <= bounds[n]
    whole = blaschke(np.geomspace(lo, hi, 20001)).max() ** 2
    law = np.exp(-n * np.pi**2 / (2 * (window + np.log(2))))
    assert whole <= 4.05 * law

# Thiele continued fraction in s, sampling points taken in spread-out order
order = sorted(range(N), key=lambda i: int(format(i, "06b")[::-1], 2))
s_pts = [float(freq[i]) ** 2 for i in order]
s_mp = [mp.mpf(float(freq[i])) ** 2 for i in order]


def thiele(s, f):
    g, coef = list(f), []
    for p in range(len(s)):
        head = g[0]
        coef.append(head)
        g = [(head - x) / ((t - s[p]) * x) for x, t in zip(g[1:], s[p + 1:])]
    return coef


def evaluate(coef, s, point):
    value = coef[-1]
    for p in range(len(coef) - 2, -1, -1):
        value = coef[p] / (1 + (point - s[p]) * value)
    return value


def causal_length(coef, s):
    """Largest even length before the Stieltjes property first fails."""
    best = 0
    for n in range(2, len(coef) + 1, 2):
        if min(coef[:n]) <= 0:
            break
        value, good = coef[n - 1], True
        for p in range(n - 2, -1, -1):
            value = coef[p] / (1 - s[p] * value)
            if value <= 0:
                good = False
                break
        if not good:
            break
        best = n
    return best


omega = np.arange(0.06, 4.0, 0.02)
zline = omega + 1j * eta
exact_loss = wp2 * response(zline)[1].imag
peak = exact_loss.max()


def loss_error(loss):
    return np.max(np.abs(loss - exact_loss)) / peak


clean = thiele(s_mp, [F_mp[i] for i in order])
assert causal_length(clean, s_mp) == N
clean_loss = np.array([wp2 * complex(evaluate(clean, s_mp, -mp.mpc(z) ** 2)).imag
                       for z in zline])
clean_error = loss_error(clean_loss)
assert clean_error < 0.02

rng = np.random.default_rng(7)
draws = rng.standard_normal((100, N))
levels = (1e-2, 1e-3, 1e-4, 1e-6, 1e-8)
pade = {}
for delta in levels:
    rows = []
    for xi in draws:
        noisy = F * (1 + delta * xi)
        coef = thiele(s_pts, [float(noisy[i]) for i in order])
        n = causal_length(coef, s_pts)
        assert 2 <= n < N
        cut = wp2 * evaluate(coef[:n], s_pts, -zline**2).imag
        full = wp2 * evaluate(coef, s_pts, -zline**2).imag
        assert cut.min() > -1e-9
        fsum = 1e10 * evaluate(coef[:n], s_pts, 1e10)
        rows.append((n, loss_error(cut), loss_error(full),
                     full.min() < -1e-3 * peak, omega[cut.argmax()], fsum))
    rows = np.array(rows, dtype=float)
    pade[delta] = np.median(rows, axis=0)
    pade[delta][3] = rows[:, 3].mean()
lengths = [pade[d][0] for d in levels]
assert all(a <= b for a, b in zip(lengths, lengths[1:]))
assert lengths[-1] > lengths[0]
assert pade[1e-8][1] < pade[1e-2][1]


# Maximum entropy, solved by Newton steps on the convex dual function
def solve_dual(B, d, alpha, lam):
    def phi(l):
        expo = np.minimum(-(l @ B), 600)
        return alpha * l @ l / 2 + d @ l + (default * np.exp(expo)).sum()
    # second term: rounding floor of the gradient, which scales with the data
    target = 1e-6 + 1e-10 * np.linalg.norm(d)
    for _ in range(300):
        expo = -(lam @ B)
        a = default * np.exp(np.minimum(expo, 600))
        grad = alpha * lam + d - B @ a
        if np.linalg.norm(grad) < target:
            break
        hess = alpha * np.eye(len(d)) + (B * a) @ B.T
        move = np.linalg.solve(hess, -grad)
        t, now = 1.0, phi(lam)
        slack = 1e-12 * (1 + abs(now))
        while (t > 1e-12 and phi(lam + t * move)
               > now + 1e-4 * t * (grad @ move) + slack):
            t /= 2
        if t <= 1e-12:
            break
        lam = lam + t * move
    assert np.linalg.norm(grad) < 1e-4
    entropy = (a * expo - a + default).sum()
    return lam, a, entropy


def maxent(data, delta):
    sigma = delta * data
    U, sing, Vt = np.linalg.svd(kernel / sigma[:, None], full_matrices=False)
    B, d = sing[:, None] * Vt, U.T @ (data / sigma)

    def trial(alpha, lam):
        lam, a, D = solve_dual(B, d, alpha, lam)
        curv = np.maximum(np.linalg.eigvalsh((B * a) @ B.T), 0)
        return lam, a, D, (curv / (alpha + curv)).sum()
    alpha, lam = 10 / delta**2, np.zeros(N)
    while True:
        lam, a, D, good = trial(alpha, lam)
        if 2 * alpha * D < good:
            break
        alpha /= 2
        assert alpha > 1e-8
    low, high = alpha, 2 * alpha
    for _ in range(10):
        alpha = np.sqrt(low * high)
        lam, a, D, good = trial(alpha, lam)
        if 2 * alpha * D < good:
            low = alpha
        else:
            high = alpha
    return a, alpha, D, good, lam, B, d


def spectrum_loss(a):
    return wp2 * (1 / (v[None, :] ** 2 - zline[:, None] ** 2) @ a).imag


def objective(b, strength, data, delta):
    """Misfit plus entropy term; xlogy supplies the limit 0 ln 0 = 0."""
    res = (kernel @ b - data) / (delta * data)
    return res @ res / 2 + strength * (xlogy(b, b / default)
                                       - b + default).sum()


ment = {}
for delta in levels[:3]:
    rows = []
    for xi in draws[:5]:
        data = F * (1 + delta * xi)
        a, alpha, D, good, lam, B, d = maxent(data, delta)
        loss = spectrum_loss(a)
        misfit = (((kernel @ a - data) / (delta * data)) ** 2).mean()
        rows.append((good, loss_error(loss), omega[loss.argmax()], a.sum(),
                     misfit, alpha))
    ment[delta] = np.median(np.array(rows), axis=0)
    if delta == 1e-3:
        lowest_exponent = (-(lam @ B)).min()
        base = objective(a, alpha, data, delta)
        assert np.isfinite(base)
        for _ in range(20):
            other = a * (1 + 0.01 * rng.standard_normal(len(a)))
            assert objective(other, alpha, data, delta) > base
        q_min = []
        for scale in (0.99, 1.01):
            a2 = solve_dual(B, d, alpha * scale, lam)[1]
            q_min.append(objective(a2, alpha * scale, data, delta))
        assert abs((q_min[1] - q_min[0]) / (0.02 * alpha) / D - 1) < 1e-2
assert ment[1e-4][0] > ment[1e-2][0]
assert ment[1e-4][1] < ment[1e-2][1]

print(f"r_s = {rs:.1f}, q = {Q:.1f} k_F, eta = {eta:.1f} E_F")
print(f"E_F = {ef_ev:.4f} eV, plasma frequency = {np.sqrt(wp2):.4f} E_F")
print(f"imaginary frequencies: {N}, from {freq[0]:.1f} to {freq[-1]:.1f} E_F")
print(f"spectral grid: {len(v)} points, step {step:.2f} E_F")
print(f"pair continuum edge = {edge:.4f} E_F")
print(f"plasmon = {plasmon:.4f} E_F = {plasmon * ef_ev:.4f} eV")
print(f"f-sum weight: plasmon {pole_weight:.5f}, pairs {cont_weight:.5f}")
print(f"second moment of A = {second:.4f} E_F^2")
print(f"log window {length:.4f}: decay rate per index {rate_num:.4f}")
print(f"  formula for this rate {rate_formula:.4f}")
print(f"modulation limit at noise 1e-3: k = {k_limit:.3f}")
print(f"  relative data change at 0.5 k: {changes[0]:.2e}")
print(f"  relative data change at 1.5 k: {changes[1]:.2e}")
for n in bounds:
    print(f"sigma_{n + 1}/sigma_1 = {sv[n] / sv[0]:.2e}, bound {bounds[n]:.2e}")
print(f"exact loss, grid peak: {omega[exact_loss.argmax()]:.2f} E_F, height {peak:.3f}")
print(f"noise-free Pade, {N} coefficients: max error/peak {clean_error:.2e}")
print(f"Pade medians over {len(draws)} draws; errors relative to exact peak")
for delta in levels:
    n, e_cut, e_full, neg, pos, fsum = pade[delta]
    print(f"noise {delta:.0e}: singular values above noise {(sv > delta).sum()}, "
          f"half-period {resolution(delta):.3f}")
    print(f"  causal Pade: length {n:.0f}, error {e_cut:.2e}, "
          f"peak {pos:.2f} E_F, f-sum {fsum:.5f}")
    print(f"  full Pade: error {e_full:.2e}, negative-loss fraction {neg:.2f}")
print("maximum entropy, medians over 5 draws")
for delta in levels[:3]:
    good, err, pos, fsum, misfit, alpha = ment[delta]
    print(f"noise {delta:.0e}: N_g {good:.2f}, error {err:.2e}, "
          f"peak {pos:.2f} E_F")
    print(f"  f-sum {fsum:.5f}, chi2/N {misfit:.2f}, alpha {alpha:.3g}")
print(f"most negative ln(a/m), last draw at noise 1e-3: {lowest_exponent:.1f}")
print("success")
```

Output:

```
r_s = 4.0, q = 0.6 k_F, eta = 0.2 E_F
E_F = 3.1320 eV, plasma frequency = 1.8810 E_F
imaginary frequencies: 40, from 0.1 to 10.0 E_F
spectral grid: 800 points, step 0.01 E_F
pair continuum edge = 1.5600 E_F
plasmon = 2.1493 E_F = 6.7316 eV
f-sum weight: plasmon 0.97357, pairs 0.02643
second moment of A = 4.5319 E_F^2
log window 4.6052: decay rate per index 0.9299
  formula for this rate 0.9314
modulation limit at noise 1e-3: k = 4.839
  relative data change at 0.5 k: 2.00e-01
  relative data change at 1.5 k: 1.30e-04
sigma_5/sigma_1 = 1.92e-02, bound 3.58e-01
sigma_9/sigma_1 = 4.40e-04, bound 3.43e-02
sigma_13/sigma_1 = 1.08e-05, bound 3.17e-03
exact loss, grid peak: 2.14 E_F, height 3.997
noise-free Pade, 40 coefficients: max error/peak 3.89e-06
Pade medians over 100 draws; errors relative to exact peak
noise 1e-02: singular values above noise 8, half-period 0.931
  causal Pade: length 4, error 3.00e-01, peak 2.08 E_F, f-sum 0.99205
  full Pade: error 2.51e-01, negative-loss fraction 0.19
noise 1e-03: singular values above noise 11, half-period 0.649
  causal Pade: length 6, error 8.27e-02, peak 2.14 E_F, f-sum 0.99891
  full Pade: error 9.31e-02, negative-loss fraction 0.02
noise 1e-04: singular values above noise 13, half-period 0.498
  causal Pade: length 8, error 5.90e-02, peak 2.14 E_F, f-sum 0.99991
  full Pade: error 3.35e-02, negative-loss fraction 0.01
noise 1e-06: singular values above noise 18, half-period 0.340
  causal Pade: length 10, error 9.58e-03, peak 2.14 E_F, f-sum 1.00000
  full Pade: error 1.07e-02, negative-loss fraction 0.00
noise 1e-08: singular values above noise 23, half-period 0.258
  causal Pade: length 14, error 6.37e-03, peak 2.14 E_F, f-sum 1.00000
  full Pade: error 4.20e-03, negative-loss fraction 0.00
maximum entropy, medians over 5 draws
noise 1e-02: N_g 5.14, error 4.67e-01, peak 2.08 E_F
  f-sum 1.00540, chi2/N 0.63, alpha 4
noise 1e-03: N_g 6.85, error 2.75e-01, peak 2.12 E_F
  f-sum 1.00061, chi2/N 0.58, alpha 2.89
noise 1e-04: N_g 8.74, error 1.30e-01, peak 2.14 E_F
  f-sum 1.00011, chi2/N 0.54, alpha 2.61
most negative ln(a/m), last draw at noise 1e-3: -7691.2
success
```
